# Surface Potential of a CCD Well, Empty and Partly Filled

## Problem

A charge-coupled device stores electrons beneath a gate on p-type silicon. The silicon contains $N_A=10^{15}\ \mathrm{cm^{-3}}$ acceptors, the oxide is $t_{ox}=100$ nm thick, and the gate is held $V=10$ V above flat band. Find the surface potential

1. just after the gate has been switched on, when the well holds no electrons;
2. after $N=10^{12}$ electrons per square centimetre have been stored, at the same gate voltage.

The surface potential $\psi$ is the electrostatic potential at the silicon surface minus that in the neutral bulk. It is positive when the bands bend down, and a larger $\psi$ means a deeper well for electrons. Because $V$ is measured from flat band, the work-function difference and any fixed oxide charge are already included in it.

Take relative permittivities 11.7 for silicon and 3.9 for the oxide, and a temperature of 300 K. The gate is wide enough for a one-dimensional treatment. Thermal generation has not yet had time to add appreciable charge, so $N$ is a given number and is not set by equilibrium with the bulk.

## First estimate by scaling

The gate voltage is shared between silicon and oxide. The oxide capacitance per unit area is

$$C_{ox}=\frac{\varepsilon_{ox}}{t_{ox}}=\frac{3.9\times 8.854\times10^{-14}\ \mathrm{F/cm}}{10^{-5}\ \mathrm{cm}}=34.53\ \mathrm{nF/cm^2}.$$

The stored electrons carry a charge of magnitude $qN=160.2\ \mathrm{nC/cm^2}$. The field lines that end on them cross the oxide and cost a voltage

$$\frac{qN}{C_{ox}}=\frac{160.2}{34.53}\ \mathrm{V}=4.640\ \mathrm{V}.$$

What remains for the silicon and its ionized acceptors is

$$U=V-\frac{qN}{C_{ox}},$$

which is 10 V for the empty well and 5.360 V for the filled one.

The acceptors also put a voltage across the oxide. A layer depleted to depth $W$ has charge $qN_AW$ and supports a potential of order $qN_AW^2/\varepsilon_s$; the factor $1/2$, derived below, is included here. If nearly all of $U$ falls in the silicon, then $W\approx\sqrt{2\varepsilon_sU/(qN_A)}$, and the acceptor charge produces the oxide voltage

$$\frac{qN_AW}{C_{ox}}\approx\frac{\sqrt{2q\varepsilon_sN_AU}}{C_{ox}}=\sqrt{2V_0U},\qquad V_0=\frac{q\varepsilon_sN_A}{C_{ox}^2}.$$

With $\varepsilon_s=1.036\times10^{-12}$ F/cm,

$$V_0=\frac{(1.602\times10^{-19})(1.036\times10^{-12})(10^{15})}{(3.453\times10^{-8})^2}\ \mathrm{V}=0.1392\ \mathrm{V}.$$

This is much smaller than $U$ in both cases, so the assumption is reasonable. The estimate is $\psi\approx U-\sqrt{2V_0U}$:

$$\text{empty: }10-\sqrt{2(0.1392)(10)}=10-1.669=8.33\ \mathrm{V},$$

$$\text{filled: }5.360-\sqrt{2(0.1392)(5.360)}=5.360-1.222=4.14\ \mathrm{V}.$$

Both values must be somewhat low. The silicon was given the whole of $U$ when its depletion charge was calculated, which makes that charge, and hence the oxide drop, too large.

## Exact solution of the depletion model

**Silicon.** Let $y$ be the depth below the surface and $\phi(y)$ the potential relative to the bulk. In the depletion approximation there are no holes for $0<y<W$, and the silicon is neutral beyond $W$. The stored electrons are treated as a sheet at $y=0$. The charge density in the layer is $-qN_A$, so Poisson's equation reads

$$\frac{d^2\phi}{dy^2}=\frac{qN_A}{\varepsilon_s}.$$

Both the potential and the field vanish at $y=W$. Integrating twice from there gives

$$\phi(y)=\frac{qN_A}{2\varepsilon_s}(W-y)^2,\qquad \psi=\phi(0)=\frac{qN_AW^2}{2\varepsilon_s}.$$

Hence $W=\sqrt{2\varepsilon_s\psi/(qN_A)}$, and the magnitude of the depletion charge is

$$Q_B=qN_AW=\sqrt{2q\varepsilon_sN_A\psi}.$$

**Oxide.** The acceptors and the stored electrons are both negative. By Gauss's law, the displacement they add in the oxide has magnitude $Q_B+qN$, and it points from gate to silicon. The oxide drop is therefore $(Q_B+qN)/C_{ox}$, with the gate side positive, and

$$V=\psi+\frac{Q_B+qN}{C_{ox}}.$$

**Solving for the potential.** Move the electron term to the left and use $Q_B/C_{ox}=\sqrt{2V_0\psi}$:

$$U-\psi=\sqrt{2V_0\psi}.$$

Squaring gives

$$U^2-2U\psi+\psi^2=2V_0\psi,\qquad \psi^2-2(U+V_0)\psi+U^2=0.$$

The roots are $\psi=U+V_0\pm\sqrt{(U+V_0)^2-U^2}$, and the expression under the root is $V_0^2+2UV_0$. Before squaring, $U-\psi$ equalled a non-negative square root, so $\psi\le U$. The upper sign violates this: for the empty well it gives 11.813 V, more than the gate voltage. The physical solution is

$$\boxed{\psi=U+V_0-\sqrt{V_0^2+2UV_0}},\qquad U=V-\frac{qN}{C_{ox}}>0.$$

**Empty well.** With $U=10$ V,

$$\psi=10.1392-\sqrt{0.1392^2+2(10)(0.1392)}=10.139-1.674=8.465\ \mathrm{V}.$$

The depletion layer is 3.309 µm wide and holds 53.01 nC/cm². Its oxide drop is $53.01/34.53=1.535$ V, and $8.465+1.535=10.000$ V, as required.

**Filled well.** With $U=5.360$ V,

$$\psi=5.4992-\sqrt{0.1392^2+2(5.360)(0.1392)}=5.499-1.229=4.270\ \mathrm{V}.$$

The depletion layer has shrunk to 2.350 µm and its charge to 37.65 nC/cm². The oxide drop is $(37.65+160.2)/34.53=5.730$ V, and the two drops again add to 10 V.

To the accuracy of the material data, the answers are **8.5 V empty and 4.3 V filled**.

## Comparison of estimate and solution

The estimate is low by 0.13 V in both cases, which is 1.6% of the solution for the empty well and 3.1% for the filled one. The equality of the two errors follows from an expansion. Write $a=\sqrt{2UV_0}$. For $V_0\ll U$, $V_0$ is also small compared with $a$, and

$$\sqrt{a^2+V_0^2}\approx a+\frac{V_0^2}{2a},\qquad \psi\approx U-\sqrt{2UV_0}+V_0-\frac{V_0^2}{2a}.$$

The first two terms are the scaling estimate. The leading correction is $V_0=0.139$ V, independent of $U$; the last term removes only 6 mV for the empty well and 8 mV for the filled one. The estimated fall in potential, $8.331-4.138=4.193$ V, is therefore much better than either potential: the solution gives 4.195 V.

In the opposite limit, $U\ll V_0$, expanding the root to second order in $U/V_0$ gives

$$\psi\approx U+V_0-V_0\left(1+\frac{U}{V_0}-\frac{U^2}{2V_0^2}\right)=\frac{U^2}{2V_0}.$$

Here most of $U$ falls across the oxide, as happens with heavy doping or a thick oxide, and the scaling estimate fails. The depletion approximation still requires this small $\psi$ to be large compared with $kT/q$.

## How the packet changes the potential

The fall of 4.195 V is less than $qN/C_{ox}=4.640$ V because the depletion layer gives up some of its charge. Of the 160.2 nC/cm² stored, $53.01-37.65=15.36$ nC/cm² is compensated by the shrinking layer. The other 144.8 nC/cm², about 90%, is balanced by added positive charge on the gate.

For a small addition of electrons, differentiate the voltage balance at constant $V$. From $Q_B\propto\sqrt\psi$,

$$\frac{dQ_B}{d\psi}=\frac{Q_B}{2\psi}=\frac{qN_AW}{qN_AW^2/\varepsilon_s}=\frac{\varepsilon_s}{W}\equiv C_D.$$

Then $0=d\psi+(C_D\,d\psi+q\,dN)/C_{ox}$, so

$$\frac{d\psi}{dN}=-\frac{q}{C_{ox}+C_D}.$$

At the filled well $C_D=4.41$ nF/cm², and each further $10^{11}$ electrons per square centimetre lower the surface potential by about 0.41 V. Using the empty-well value, $C_D=3.13$ nF/cm², for the whole packet gives a fall of $160.2/37.66=4.254$ V. This is 1.4% too large, because $C_D$ rises as the layer narrows.

## How much the well can hold

Suppose the neighbouring gates are held at $V_b=2$ V above flat band and their silicon is empty. Setting $U=2$ V gives a barrier surface potential of 1.380 V. The filled well, at 4.270 V, is still 2.89 V deeper. The packet levels with the barrier when the two surface potentials are equal. Equal $\psi$ means equal $Q_B$, so subtracting the two voltage balances leaves

$$V-V_b=\frac{qN}{C_{ox}},\qquad N=\frac{C_{ox}(V-V_b)}{q}=1.72\times10^{12}\ \mathrm{cm^{-2}}.$$

This is a one-dimensional limit. Electrons can cross a low barrier thermally, so a usable packet must be smaller.

The empty well is not in equilibrium. Strong inversion sets in near $\psi=2(kT/q)\ln(N_A/n_i)\approx0.60$ V, taking a rough intrinsic density $n_i=10^{10}\ \mathrm{cm^{-3}}$, and at equilibrium the electrons would hold $\psi$ only a few tenths of a volt above this onset. The electron charge needed to bring the surface there is about $1.9\times10^{12}\ \mathrm{cm^{-2}}$. Until those electrons arrive, the depletion layer must extend far beyond its equilibrium width, a condition called deep depletion.

## Errors of the depletion approximation

Two simplifications can be corrected together. First, holes do not stop abruptly at $W$. With Boltzmann holes, the empty silicon obeys $\phi''=(qN_A/\varepsilon_s)(1-e^{-q\phi/kT})$. Multiplying by $\phi'$ and integrating from the bulk gives, for $\psi\gg kT/q$,

$$Q_B^2=2q\varepsilon_sN_A\left(\psi-\frac{kT}{q}\right).$$

Second, the electrons have a mean depth $y_c$. Moving a sheet of charge $-qN$ from the surface to this depth raises the surface potential by $qNy_c/\varepsilon_s$ for a given $Q_B$. Thus the potential that fixes $Q_B$ is $\psi-s$, with $s=kT/q+qNy_c/\varepsilon_s$.

Let $\Delta$ be the resulting change of $\psi$ at fixed $V$ and $N$. To first order $Q_B$ changes by $C_D(\Delta-s)$, and the voltage balance requires

$$\Delta+\frac{C_D}{C_{ox}}(\Delta-s)=0,\qquad \Delta=\frac{C_D}{C_{ox}+C_D}\,s.$$

For the empty well $s=25.85$ mV and $\Delta=2.15$ mV. For the filled well, a Boltzmann distribution of electrons with a flat quasi-Fermi level gives $y_c=3.85$ nm. Then $s\approx85$ mV and $\Delta=9.66$ mV. Solving the Poisson problem with these carrier distributions gives shifts of 2.15 mV and 9.70 mV, in agreement. A separate finite-volume solution for the empty well gives 8.4671 V, the same as the integrated equation.

Quantum confinement is left out. Each extra nanometre of electron depth would raise the filled potential by 1.75 mV. The electron density at the surface is 0.16 of the effective density of states of the conduction band, so Boltzmann statistics remain a fair approximation.

## The real device

The formula applies to a surface-channel CCD, in which the electrons lie against the oxide. A buried-channel CCD has an n-type layer beneath the oxide, whose donor charge is absent from the present formula.

The largest correction found here comes from the finite gate length. In a two-dimensional calculation for an empty well, with storage gates at 10 V alternating with barrier gates of equal length at 2 V, the potential at the centre of the storage gate is lowered by 13 mV for 10 µm gates and by 0.37 V for 3 µm gates. The second length is comparable with the depletion width, and the one-dimensional result is then about 5% higher than the two-dimensional one.

Time also matters. For midgap traps in fully depleted silicon, a simple estimate of the generation rate per unit area is $\tfrac12 n_i(W/\tau+S)$. Rough values $\tau=1$ ms for the lifetime and $S=1$ cm/s for the surface generation speed give $6.7\times10^9\ \mathrm{cm^{-2}\,s^{-1}}$. At this rate, which applies to the empty well, charge equal to 1% of the packet is added in 1.5 s. Poorer material raises the rate and shortens that time in inverse proportion. Stored electrons suppress generation at the surface, so a filled well gains charge more slowly. Cooling to 230 K, with $V$, $N$ and the permittivities fixed and all acceptors ionized, moves the filled potential by only about 2 mV.

Breakdown and tunnelling are negligible in the one-dimensional model. The field at the silicon surface is 0.051 MV/cm in the empty well, and an avalanche integral with rough electron ionization coefficients is about $3\times10^{-10}$, far below unity. In the filled well the surface field is 0.191 MV/cm, but it drops to 0.036 MV/cm below the thin electron layer. The oxide field is then 0.573 MV/cm. For a rough barrier of 3.1 eV and an effective mass of 0.42 electron masses, the semiclassical tunnelling factor is about $e^{-420}$. The ionization coefficients are given in the program. Near an edge facing a barrier gate the silicon field is larger than in the middle of the empty well, so breakdown there has to be judged from a two-dimensional calculation.

## Calculated quantities

```
Acceptor density: 1e+15 cm^-3
Oxide thickness: 100 nm
Gate voltage above flat band: 10 V
Stored packet: 1e+12 cm^-2
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Temperature: 300 K
Thermal voltage: 25.85 mV
Oxide capacitance: 34.53 nF/cm2
Voltage V0: 0.1392 V
Packet charge: 160.2 nC/cm2
Packet voltage qN/C_ox: 4.640 V
Reduced gate voltage U, filled: 5.360 V
SURFACE POTENTIAL, EMPTY: 8.465 V
SURFACE POTENTIAL, FILLED: 4.270 V
Fall in surface potential: 4.195 V
Rejected larger root, empty: 11.813 V
Depletion width, empty: 3.309 um
Depletion width, filled: 2.350 um
Depletion charge, empty: 53.01 nC/cm2
Depletion charge, filled: 37.65 nC/cm2
Oxide drop, empty: 1.535 V
Oxide drop, filled: 5.730 V
Depletion capacitance, empty: 3.13 nF/cm2
Depletion capacitance, filled: 4.41 nF/cm2
Linear estimate of fall: 4.254 V
Slope at filled well: -0.4114 V per 1e11 cm^-2
Same slope, full carriers: -0.4104 V per 1e11 cm^-2
Barrier gate above flat band: 2 V
Barrier surface potential: 1.380 V
Spill limit: 1.724e+12 cm^-2
Rough inversion potential: 0.60 V
Rough equilibrium electron charge: 1.94e+12 cm^-2
Full-carrier potential, empty: 8.4671 V
Finite-volume potential, empty: 8.4671 V
Full-carrier potential, filled: 4.2796 V
Correction, empty: 2.15 mV
Correction, filled: 9.70 mV
Predicted correction, empty: 2.15 mV
Predicted correction, filled: 9.66 mV
Mean electron depth: 3.85 nm
Shift per extra nm of depth: 1.75 mV
Surface electrons / band density: 0.16
Filled potential at 230 K: 4.2774 V
Centre lowering, 10 um gates: 12.94 mV
Centre lowering, 3 um gates: 371.1 mV
Silicon surface field, empty: 0.051 MV/cm
Silicon surface field, filled: 0.191 MV/cm
Field below packet: 0.036 MV/cm
Oxide field, filled: 0.573 MV/cm
Avalanche integral, empty: 3.2e-10
Tunnelling exponent, filled: 422
Rough carrier lifetime: 1 ms
Rough surface generation speed: 1 cm/s
Rough intrinsic density: 1e+10 cm^-3
Dark generation, empty: 6.7e+09 cm^-2 s^-1
Time to add 1% of packet: 1.5 s
```
